\section*{Pad contact area and the short-wavelength cutoff}

A polishing pad is pressed with nominal pressure $p$ against a rigid, flat, frictionless wafer. The pad is a linear elastic half-space with small surface slopes and reduced modulus $E^*=E/(1-\nu^2)$, where $E$ is Young's modulus and $\nu$ is Poisson's ratio. There is no adhesion. The height $h(\mathbf x)$ of the undeformed pad, counted positive towards the wafer, is a Gaussian random field with zero mean that is statistically homogeneous and isotropic. Its power spectrum is defined by
\begin{equation}
C(q)=\frac{1}{(2\pi)^2}\int d^2x\,\langle h(\mathbf x)h(\mathbf 0)\rangle e^{-i\mathbf q\cdot\mathbf x},
\end{equation}
so that the mean-square height and the mean-square slope are
\begin{equation}
h_{\rm rms}^2=2\pi\int_0^\infty q\,C(q)\,dq,\qquad
g^2=\langle|\nabla h|^2\rangle=2\pi\int_0^\infty q^3C(q)\,dq .
\label{eq:moments}
\end{equation}

\subsection*{Problem 1: Pressure fluctuations in full contact}

Suppose the wafer flattens the pad completely. Express the variance $V$ of the contact pressure through $E^*$ and $g$.

\paragraph{Solution.}
By Boussinesq's solution, a normal point force $F$ displaces the surface at distance $r$ by $F/(\pi E^*r)$ into the pad. The displacement caused by a pressure field is the convolution of that field with this kernel, so its Fourier component is the product of two transforms. The transform of the kernel is
\begin{equation}
\int d^2x\,\frac{e^{-i\mathbf q\cdot\mathbf x}}{\pi E^*r}
=\frac{2}{E^*}\lim_{\varepsilon\to0^+}\int_0^\infty e^{-\varepsilon r}J_0(qr)\,dr
=\frac{2}{E^*}\lim_{\varepsilon\to0^+}\frac{1}{\sqrt{q^2+\varepsilon^2}}
=\frac{2}{E^*q}.
\end{equation}
Flattening requires the displacement component to equal $h_{\mathbf q}$ for every $\mathbf q\neq\mathbf 0$. The pressure component is therefore
\begin{equation}
\sigma_{\mathbf q}=\tfrac12E^*q\,h_{\mathbf q}.
\end{equation}
The pressure spectrum is $(E^*q/2)^2C(q)$, and its integral over the wavevector plane gives
\begin{equation}
V=\frac{E^{*2}}{4}\int d^2q\,q^2C(q)=\frac{E^{*2}g^2}{4}.
\label{eq:V}
\end{equation}

\subsection*{Problem 2: Real contact area at light load}

Let roughness be added in order of increasing wavevector, so that $V$ grows from zero to the value in \eqref{eq:V}. Let $P(\sigma,V)$ be the density of local pressure $\sigma>0$, per unit nominal area. Find the contact fraction $f=A/A_0$, the ratio of real to nominal area, and its form at light load.

\paragraph{Solution.}
In full contact each added band of wavevectors contributes an independent Gaussian pressure $\eta$ with $\langle\eta\rangle=0$ and $\langle\eta^2\rangle=dV$. Expanding $P(\sigma,V+dV)=\langle P(\sigma-\eta,V)\rangle$ to first order in $dV$ gives
\begin{equation}
\frac{\partial P}{\partial V}=\frac12\frac{\partial^2P}{\partial\sigma^2}.
\label{eq:diff}
\end{equation}
Persson's closure keeps this equation, with the same $V$, in partial contact. The absence of adhesion enters as the boundary condition $P(0,V)=0$. The initial condition is $P(\sigma,0)=\delta(\sigma-p)$, since a smooth pad carries the nominal pressure everywhere. The method of images gives
\begin{equation}
P(\sigma,V)=\frac{1}{\sqrt{2\pi V}}\left[e^{-\frac12(\sigma-p)^2/V}-e^{-\frac12(\sigma+p)^2/V}\right].
\label{eq:P}
\end{equation}
This density carries the applied load, because $\int_0^\infty\sigma P\,d\sigma=p$. Its total weight is the contact fraction,
\begin{equation}
f=\int_0^\infty P\,d\sigma=\operatorname{erf}\!\left(\frac{p}{\sqrt V\sqrt2}\right)
=\operatorname{erf}(X),\qquad X=\frac{p\sqrt2}{E^*g}.
\label{eq:erf}
\end{equation}
For $X\ll1$ the expansion $\operatorname{erf}(X)\simeq2X/\sqrt\pi$ yields
\begin{equation}
f\simeq\sqrt{\frac8\pi}\,\frac{p}{E^*g}.
\label{eq:light}
\end{equation}
The inequality $1-t^2\le e^{-t^2}\le1$, integrated from $0$ to $X$, shows that \eqref{eq:light} exceeds \eqref{eq:erf} by at most the fraction $X^2/3$ of the linear value. The mean pressure in the real contacts is
\begin{equation}
p_{\rm r}=\frac{p}{f}\simeq\sqrt{\frac\pi8}\,E^*g,
\label{eq:pr}
\end{equation}
which does not depend on the nominal pressure.

\subsection*{Problem 3: Slope of a self-affine pad}

The pad has Hurst exponent $0<H<1$, roll-off wavevector $q_0$ and upper cutoff $q_1>q_0$:
\begin{equation}
C(q)=\begin{cases}
C_0, & 0\le q<q_0,\\
C_0\,(q/q_0)^{-2(1+H)}, & q_0\le q\le q_1,\\
0, & q>q_1.
\end{cases}
\label{eq:C}
\end{equation}
Calculate $g^2$ and $h_{\rm rms}^2$ in terms of $s=q_1/q_0$.

\paragraph{Solution.}
With $t=q/q_0$, the slope integral in \eqref{eq:moments} becomes
\begin{equation}
g^2=2\pi C_0q_0^4\left[\frac14+\int_1^s t^{1-2H}dt\right]
=\frac{\pi C_0q_0^4}{1-H}\left[s^{2(1-H)}-\frac{1+H}{2}\right].
\label{eq:g}
\end{equation}
The height integral is
\begin{equation}
h_{\rm rms}^2=2\pi C_0q_0^2\left[\frac12+\int_1^s t^{-1-2H}dt\right]
=\frac{\pi C_0q_0^2}{H}\left[1+H-s^{-2H}\right].
\label{eq:h}
\end{equation}
As $s\to\infty$ the height tends to a finite limit, while the slope grows without bound. Fine roughness therefore acts on the contact area through the slope, even where it adds little height.

\subsection*{Problem 4: Scaling with the cutoff}

Hold $p$, $E^*$, $C_0$, $q_0$ and $H$ fixed. Determine how the light-load area and the real pressure depend on $q_1$, and state when the dependence is a power law.

\paragraph{Solution.}
Inserting \eqref{eq:g} in \eqref{eq:light} gives
\begin{equation}
f=\frac{p\sqrt8}{\pi E^*q_0^2}\sqrt{\frac{1-H}{C_0}}
\left[\left(\frac{q_1}{q_0}\right)^{2(1-H)}-\frac{1+H}{2}\right]^{-1/2}.
\label{eq:f}
\end{equation}
The first term in the bracket dominates when
\begin{equation}
\left(\frac{q_1}{q_0}\right)^{2(1-H)}\gg\frac{1+H}{2},
\label{eq:cond}
\end{equation}
and then
\begin{equation}
f\propto q_1^{-(1-H)},\qquad p_{\rm r}\propto q_1^{\,1-H}.
\label{eq:scaling}
\end{equation}
Condition \eqref{eq:cond} sets how far above the roll-off the cutoff must lie. For the second term to be at most a fraction $\epsilon$ of the first, the cutoff must satisfy
\begin{equation}
\frac{q_1}{q_0}\ge\left(\frac{1+H}{2\epsilon}\right)^{1/[2(1-H)]},
\end{equation}
a bound that diverges as $H\to1$ at fixed $\epsilon<1$.

At finite $s$ the local exponent follows from differentiating \eqref{eq:f}:
\begin{equation}
\alpha(s)=-\frac{d\ln f}{d\ln q_1}
=(1-H)\,\frac{s^{2(1-H)}}{s^{2(1-H)}-(1+H)/2}.
\label{eq:alpha}
\end{equation}
It exceeds $1-H$ for every finite $s>1$ and tends to $1-H$ as $s\to\infty$. Raising the cutoff also raises $g$ and lowers $X$, so a contact that starts at light load stays there.

\subsection*{Problem 5: A pad resolved by confocal microscopy}

A confocal height map resolves a pad down to a wavelength of 1 $\mu$m. A second map is made from the same data by removing all wavelengths below 10 $\mu$m. Take a wavelength $\lambda$ to correspond to $q=2\pi/\lambda$, and the stated resolution to be the shortest wavelength retained. The nominal pressure is 20 kPa. The model pad has an assumed Hurst exponent of 0.7, an assumed roll-off wavelength of 200 $\mu$m, an assumed rms height of 1 $\mu$m in the finer map, and an assumed reduced modulus of 300 MPa. Compare the predicted contact areas and real pressures.

\paragraph{Solution.}
The ratio $s=q_1/q_0$ equals the roll-off wavelength divided by the shortest retained wavelength. It is 200 for the finer map and 20 for the filtered one. Both maps describe one pad, so they share one $C_0$. Solving \eqref{eq:h} for it, with $s$ and $h_{\rm rms}$ of the finer map, gives
\begin{equation}
C_0=\frac{H\,h_{\rm rms}^2}{\pi q_0^2\,(1+H-s^{-2H})}.
\end{equation}
Equations \eqref{eq:g}, \eqref{eq:light} and \eqref{eq:pr} then give the following values.

\begin{center}
\begin{tabular}{lcc}
\hline
Shortest wavelength ($\mu$m) & 10 & 1\\
\hline
Rms slope $g$ & 0.0838 & 0.177\\
Contact fraction $f$ (\%) & 0.127 & 0.0600\\
Real pressure $p_{\rm r}$ (MPa) & 15.8 & 33.3\\
\hline
\end{tabular}
\end{center}

The light-load form is justified for both maps. The larger of the two error bounds $X^2/3$ belongs to the filtered map and is 0.422 parts per million.

Refining the cutoff from 10 to 1 $\mu$m multiplies the predicted area by 0.473 and the real pressure by 2.11. The pure power law \eqref{eq:scaling} would multiply the area by 0.501. The full expression gives the stronger reduction because $\alpha(s)>1-H$ over the whole interval. At the 1 $\mu$m cutoff the local exponent is 0.311, compared with the asymptotic value 0.300.

The contact fraction from the confocal map is thus a prediction for roughness resolved to 1 $\mu$m. If the same self-affine spectrum continues to shorter wavelengths, \eqref{eq:f} shows that including them lowers the predicted area further and raises the real pressure by the same factor. A contact area calculated from this model must therefore be stated together with its cutoff.